# Detecting First-Order Transitions by Histogram Barriers in a Three-State Polar Lattice: a program that tests the result

```python
"""
Result under test: at a first-order transition of a periodic L x L lattice,
the equal-height energy histogram has a barrier B = ln(P_peak/P_valley)
growing as 2*sigma*L, where sigma is the reduced wall tension.

Model: P = -1, 0, +1 in each cell,
    E = -J sum_<ij> P_i P_j + D sum_i P_i^2,
with statistical weight g for P = 0 and weight 1 for P = -1, +1.
Units: J = 1, k_B = 1, cell length = 1. T is temperature, beta = 1/T.
The tension is found independently from transfer matrices of infinite strips.
"""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import LinearOperator, eigsh

J = 1
D = 1
G_FIRST = 6.5
G_CONTINUOUS = 1.0
GROUPS = 8
rng = np.random.Generator(np.random.SFC64(20251))
POLAR = np.array([-1, 0, 1])


def row_table(width):
    """All configurations of a periodic row, its energy and nonpolar count."""
    codes = np.arange(3 ** width)
    rows = np.array([(codes // 3 ** k) % 3 - 1
                     for k in range(width - 1, -1, -1)]).T
    energy = (-J * np.sum(rows * np.roll(rows, 1, axis=1), axis=1)
              + D * np.sum(rows ** 2, axis=1))
    return rows, energy, np.sum(rows == 0, axis=1)


def exact_distribution(L, T, g):
    """Exact P(E) on a torus from the Fourier transform of Tr(transfer^L)."""
    rows, energy, empty = row_table(L)
    step_energy = energy[:, None] - J * rows @ rows.T
    weight = g ** empty[:, None] * np.exp(-step_energy / T)
    weight = weight / np.max(np.sum(weight, axis=1))
    levels = 4 * L * L + 1
    trace = np.empty(levels, complex)
    for m in range(levels):
        phase = np.exp(2j * np.pi * m * step_energy / levels)
        trace[m] = np.trace(np.linalg.matrix_power(weight * phase, L))
    prob = np.fft.fft(trace).real
    prob = prob[(np.arange(levels) - L * L) % levels]
    return prob / prob.sum()


def make_gap_function(width, g):
    """Splitting of the two leading polarization-even levels of a strip."""
    _, energy, empty = row_table(width)
    size = 3 ** width

    def gap(T):
        half_row = np.exp(-0.5 * energy / T) * g ** (0.5 * empty)
        bond = np.exp(J * np.outer(POLAR, POLAR) / T)

        def apply(vector):
            v = np.asarray(vector).ravel()
            v = 0.5 * (v + v[::-1]) * half_row
            for _ in range(width):
                v = (bond @ v.reshape(3, -1)).T.ravel()
            v = v * half_row
            return 0.5 * (v + v[::-1])

        operator = LinearOperator((size, size), matvec=apply, dtype=float)
        values = eigsh(operator, k=2, which="LA", v0=half_row.copy(),
                       tol=1e-9, return_eigenvectors=False)
        values = np.sort(values)
        return float(np.log(values[1] / values[0]))

    return gap


def neighbour_sum(other, right_rows):
    """Sum of four neighbours, all of which lie on the other sublattice."""
    h = other.copy()
    h[1:] += other[:-1]
    h[0] += other[-1]
    h[:-1] += other[1:]
    h[-1] += other[0]
    r, l = right_rows, 1 - right_rows
    h[r::2, :-1] += other[r::2, 1:]
    h[r::2, -1] += other[r::2, 0]
    h[l::2, 1:] += other[l::2, :-1]
    h[l::2, 0] += other[l::2, -1]
    return h


def simulate(L, T, g, replicas, sweeps):
    """Heat-bath runs; returns one energy histogram per replica group."""
    h_values = np.array([0, 1, 2, 3, 4, -4, -3, -2, -1])
    down = np.exp(-(D + J * h_values) / T)
    up = np.exp(-(D - J * h_values) / T)
    total = down + g + up
    cut_down = (down / total).astype(np.float32)
    cut_zero = ((down + g) / total).astype(np.float32)
    shape = (L, L // 2, replicas)
    first = np.zeros(shape, np.int8)
    second = np.zeros(shape, np.int8)
    first[:, :, ::2] = 1      # half of the replicas start polar
    second[:, :, ::2] = 1

    def draw(h):
        index = h.astype(np.intp)
        r = rng.random(shape, dtype=np.float32)
        return ((r >= cut_down.take(index)).view(np.int8)
                + (r >= cut_zero.take(index)).view(np.int8) - np.int8(1))

    record = []
    for sweep in range(sweeps):
        h = neighbour_sum(second, 1)
        if sweep >= sweeps // 5 and sweep % 2 == 0:
            cell = D * (first * first + second * second) - J * first * h
            record.append(cell.reshape(-1, replicas).sum(axis=0,
                                                         dtype=np.int32))
        first = draw(h)
        second = draw(neighbour_sum(first, 0))
    record = np.array(record)
    group = (np.arange(replicas) // 2) % GROUPS
    levels = 4 * L * L + 1
    return np.array([np.bincount(record[:, group == k].ravel() + L * L,
                                 minlength=levels) for k in range(GROUPS)])


def equal_height(hist, L, T):
    """Reweight in beta until the barrier seen from the lower peak is largest."""
    cells = L * L
    E = np.arange(hist.size) - cells
    x = np.arange(-L, L + 1)
    kernel = np.exp(-0.5 * (x / (L / 4)) ** 2)
    kernel /= kernel.sum()
    prob = hist / hist.sum()
    centre = np.sum(prob * E)
    base = np.convolve(prob, kernel, "same")
    sampled = np.nonzero(base > 0.02 * base.max())[0]
    window = slice(sampled[0], sampled[-1] + 1)

    def barrier(shift):
        p = np.convolve(prob * np.exp(-shift * (E - centre)), kernel, "same")
        logp = np.log(p[window] + 1e-300)
        left = np.maximum.accumulate(logp)
        right = np.maximum.accumulate(logp[::-1])[::-1]
        depth = np.minimum(left, right) - logp
        v = int(np.argmax(depth))
        return depth[v], v, logp, abs(left[v] - right[v])

    best, half = 0.0, 6.0 / cells
    for _ in range(4):
        shifts = best + np.linspace(-half, half, 25)
        best = shifts[int(np.argmax([barrier(s)[0] for s in shifts]))]
        half /= 10
    B, v, logp, mismatch = barrier(best)
    energies = E[window]
    low = energies[int(np.argmax(logp[:v + 1]))]
    high = energies[v + int(np.argmax(logp[v:]))]
    return {"B": B, "T": 1 / (1 / T + best), "low": low / cells,
            "valley": energies[v] / cells, "high": high / cells,
            "mismatch": mismatch}


def with_error(groups, L, T):
    """Equal-height analysis with a jackknife error of the barrier."""
    total = groups.sum(axis=0)
    result = equal_height(total, L, T)
    part = np.array([equal_height(total - one, L, T)["B"] for one in groups])
    result["err"] = np.sqrt((GROUPS - 1) / GROUPS
                            * np.sum((part - part.mean()) ** 2))
    return result


print(f"coupling J = {J} (energy unit), polar-state cost D = {D} J")
print(f"nonpolar weight g = {G_FIRST} (first-order case)")

# Strip transfer matrices: coexistence temperature and wall tension.
widths = np.arange(6, 11)
coarse = np.linspace(0.45, 0.65, 21)
gap_function = make_gap_function(int(widths[0]), G_FIRST)
T_guess = coarse[int(np.argmin([gap_function(t) for t in coarse]))]
gaps = []
for width in widths:
    gap_function = make_gap_function(int(width), G_FIRST)
    found = minimize_scalar(gap_function, method="bounded",
                            bounds=(T_guess - 0.02, T_guess + 0.02),
                            options={"xatol": 2e-5})
    assert abs(found.x - T_guess) < 0.019, "gap minimum not bracketed"
    T_guess = float(found.x)
    gaps.append(found.fun)
    print(f"strip width {width}: minimum gap {found.fun:.5f} per cell length"
          f" at T = {found.x:.5f} J/k_B")
T_strip = T_guess
tensions = -np.diff(np.log(np.array(gaps) * np.sqrt(widths)))
for width, value in zip(widths[:-1], tensions):
    print(f"wall tension from widths {width},{width + 1}: "
          f"{value:.4f} k_BT per cell length")
sigma = tensions[-1]
assert sigma > 0

# Sampler and reweighting against the exact distribution on a 4 x 4 torus.
small = simulate(4, T_strip, G_FIRST, 800, 2000).sum(axis=0)
small = small / small.sum()
exact = exact_distribution(4, T_strip, G_FIRST)
distance = 0.5 * np.sum(np.abs(small - exact))
T_other = 1.06 * T_strip
E_small = np.arange(small.size) - 16
moved = small * np.exp(-(1 / T_other - 1 / T_strip) * E_small)
moved /= moved.sum()
exact_other = exact_distribution(4, T_other, G_FIRST)
distance_moved = 0.5 * np.sum(np.abs(moved - exact_other))
unmoved = 0.5 * np.sum(np.abs(small - exact_other))
print(f"4x4 total-variation distance, sampled vs exact: {distance:.4f}")
print(f"4x4 distance after reweighting to T = {T_other:.4f} J/k_B: "
      f"{distance_moved:.4f}")
print(f"4x4 distance at that T without reweighting: {unmoved:.4f}")
assert distance < 0.02
assert distance_moved < 0.03 and distance_moved < 0.5 * unmoved

# Barriers at equal peak height for the first-order case.
sizes = np.array([8, 10, 12, 14, 16])
sweep_counts = [4000, 6000, 9000, 13000, 20000]
results = []
for L, sweeps in zip(sizes, sweep_counts):
    replicas = 16 * round(12800 / (16 * L * L))
    groups = simulate(int(L), T_strip, G_FIRST, replicas, sweeps)
    r = with_error(groups, int(L), T_strip)
    results.append(r)
    print(f"L = {L}: {replicas} replicas, {sweeps} sweeps each, "
          f"equal-height T = {r['T']:.5f} J/k_B")
    print(f"  barrier B = {r['B']:.3f} +- {r['err']:.3f} k_BT; low peak, "
          f"valley, high peak = {r['low']:.3f}, {r['valley']:.3f}, "
          f"{r['high']:.3f} J/cell")
    assert r["mismatch"] < 0.01, "largest barrier is not at equal heights"

B = np.array([r["B"] for r in results])
# Smoothing with L/6 or L/3 instead of L/4 shifts B by about 0.15 to 0.2,
# nearly equally at all sizes, so it changes the offset much more than the
# slope. The added 0.03 allows only for the uneven part of that shift.
error = np.sqrt(np.array([r["err"] for r in results]) ** 2 + 0.03 ** 2)
fit, covariance = np.polyfit(sizes, B, 1, w=1 / error, cov="unscaled")
slope, offset = fit
slope_error = np.sqrt(covariance[0, 0])
residual = np.max(np.abs(B - np.polyval(fit, sizes)) / error)
print(f"fitted barrier slope = {slope:.4f} +- {slope_error:.4f} "
      f"k_BT per cell length")
print(f"fitted barrier offset = {offset:.3f} k_BT")
print(f"twice the strip tension = {2 * sigma:.4f} k_BT per cell length")
print(f"ratio of slope to twice the tension = {slope / (2 * sigma):.3f}")
print(f"largest fit residual = {residual:.2f} standard errors")
assert slope > 5 * slope_error
assert residual < 4
# Both sides are finite-size estimates; 20 percent allows for their drift.
assert abs(slope - 2 * sigma) < 0.2 * 2 * sigma + 2 * slope_error

# Equal-height temperatures extrapolated in 1/L^2.
beta_equal = np.array([1 / r["T"] for r in results])
beta_slope, beta_limit = np.polyfit(1.0 / sizes ** 2, beta_equal, 1)
print(f"equal-height T extrapolated to infinite L = "
      f"{1 / beta_limit:.5f} J/k_B")
print(f"strip coexistence T = {T_strip:.5f} J/k_B")
assert abs(1 / beta_limit - T_strip) < 0.003

# Continuous contrast: the same analysis must find no barrier.
T_contrast = 1.40
print(f"continuous case: g = {G_CONTINUOUS}, sampled at "
      f"T = {T_contrast:.2f} J/k_B")
for L in (8, 16):
    replicas = 16 * round(12800 / (16 * L * L))
    groups = simulate(L, T_contrast, G_CONTINUOUS, replicas, 2500)
    r = with_error(groups, L, T_contrast)
    print(f"  L = {L}: largest apparent barrier = {r['B']:.4f} k_BT")
    assert r["B"] < 0.15

print("all tests passed")
```

Running it gives:

```
coupling J = 1 (energy unit), polar-state cost D = 1 J
nonpolar weight g = 6.5 (first-order case)
strip width 6: minimum gap 0.08859 per cell length at T = 0.52549 J/k_B
strip width 7: minimum gap 0.06557 per cell length at T = 0.52561 J/k_B
strip width 8: minimum gap 0.04952 per cell length at T = 0.52566 J/k_B
strip width 9: minimum gap 0.03795 per cell length at T = 0.52569 J/k_B
strip width 10: minimum gap 0.02941 per cell length at T = 0.52570 J/k_B
wall tension from widths 6,7: 0.2238 k_BT per cell length
wall tension from widths 7,8: 0.2140 k_BT per cell length
wall tension from widths 8,9: 0.2072 k_BT per cell length
wall tension from widths 9,10: 0.2024 k_BT per cell length
4x4 total-variation distance, sampled vs exact: 0.0036
4x4 distance after reweighting to T = 0.5572 J/k_B: 0.0033
4x4 distance at that T without reweighting: 0.3660
L = 8: 192 replicas, 4000 sweeps each, equal-height T = 0.52458 J/k_B
  barrier B = 4.746 +- 0.046 k_BT; low peak, valley, high peak = -0.922, -0.266, 0.047 J/cell
L = 10: 128 replicas, 6000 sweeps each, equal-height T = 0.52392 J/k_B
  barrier B = 5.485 +- 0.090 k_BT; low peak, valley, high peak = -0.910, -0.260, 0.040 J/cell
L = 12: 96 replicas, 9000 sweeps each, equal-height T = 0.52497 J/k_B
  barrier B = 6.268 +- 0.103 k_BT; low peak, valley, high peak = -0.903, -0.264, 0.042 J/cell
L = 14: 64 replicas, 13000 sweeps each, equal-height T = 0.52455 J/k_B
  barrier B = 6.835 +- 0.334 k_BT; low peak, valley, high peak = -0.893, -0.357, 0.041 J/cell
L = 16: 48 replicas, 20000 sweeps each, equal-height T = 0.52486 J/k_B
  barrier B = 8.012 +- 0.343 k_BT; low peak, valley, high peak = -0.887, -0.320, 0.043 J/cell
fitted barrier slope = 0.3818 +- 0.0234 k_BT per cell length
fitted barrier offset = 1.686 k_BT
twice the strip tension = 0.4048 k_BT per cell length
ratio of slope to twice the tension = 0.943
largest fit residual = 0.63 standard errors
equal-height T extrapolated to infinite L = 0.52484 J/k_B
strip coexistence T = 0.52570 J/k_B
continuous case: g = 1.0, sampled at T = 1.40 J/k_B
  L = 8: largest apparent barrier = 0.0000 k_BT
  L = 16: largest apparent barrier = 0.0079 k_BT
all tests passed
```
